**Auger heating of a closed electron–hole plasma**

The program tests the law $n(G+3T)=n_0(G+3T_0)$, where $n$ is the pair density, $G$ the band gap, $T$ the carrier temperature as an energy, and the subscript 0 marks initial values. A particle simulation with explicit Auger events and elastic collisions asserts that electron and hole temperatures agree with this law within 3%, for both randomly chosen and fastest recombining carriers. It also asserts that the law which counts the pair's kinetic energy twice disagrees with the simulation. Separate integration of the density and energy balances tests the time law and shows that a temperature-dependent Auger coefficient leaves the relation between $T$ and $n$ unchanged. The end state set by impact ionization is compared with long-time integration and with an entropy maximum. For the round parameters used, an isolated plasma reaches 460 K after 1000 ps and ends at 2020 K, whereas lattice cooling with a 10 ps relaxation time limits the rise to 1.6 K. The output also gives estimates for degeneracy, band nonparabolicity, light emission, Coulomb gap shrinkage, early phonon emission and lattice warming.

## Numerical verification

```python
"""Auger heating of a closed, neutral, nondegenerate electron-hole plasma.

Result under test: n*(G + 3*T) stays constant while pairs recombine, so
    T = (T0 + G/3)*n0/n - G/3.
n: pair density, G: band gap, T: carrier temperature as an energy (k_B*T),
n0, T0: initial values, C: Auger coefficient in dn/dt = -C*n**3.
Working units: eV, angstrom, ps.  Masses are in electron masses.
Also tested: the time law, the end state set by impact ionization, and the
small temperature rise when a lattice cools the carriers.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

EV = const.e
KB = const.k / EV                                   # eV/K
HBAR2_M = const.hbar**2 / const.m_e / EV * 1e20     # eV angstrom^2
COULOMB = EV / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom

# Round model parameters, rough regime of a thin-film solar-cell absorber
gap = 1.6
mass_e = mass_h = 0.2
n0 = 5e-7            # angstrom^-3
auger_C = 1e8        # angstrom^6/ps
T0 = KB * 300.0
tau = 10.0           # ps, energy relaxation to the lattice
t_snap = 1000.0      # ps
radiative_B = 100.0  # angstrom^3/ps
epsilon = 20.0       # relative permittivity
atom_density = 0.02  # angstrom^-3
phonon_energy, emission_time, sharing_time = 0.015, 0.1, 0.5  # eV, ps, ps

rate0 = auger_C * n0**2
theta0 = T0 + gap / 3


def T_of_fraction(y):
    """Derived temperature when the fraction y of the pairs is left."""
    return theta0 / y - gap / 3


def T_double_counted(y):
    """Faulty law: adds gap + 3T to the total kinetic energy per event."""
    return (T0 + gap / 6) / y**2 - gap / 6


def T_of_time(t):
    return theta0 * np.sqrt(1 + 2 * rate0 * t) - gap / 3


def band_density(mass, T):
    return 2 * (mass * T / (2 * np.pi * HBAR2_M))**1.5


def intrinsic_density(T):
    return np.sqrt(band_density(mass_e, T) * band_density(mass_h, T)) \
        * np.exp(-gap / (2 * T))


# ---- Particle simulation: explicit events and elastic collisions ----
rng = np.random.default_rng(7)


def random_directions(count):
    u = rng.normal(size=(count, 3))
    return u / np.linalg.norm(u, axis=1)[:, None]


def collide(v, m, rounds):
    half = len(m) // 2
    for _ in range(rounds):
        order = rng.permutation(len(m))
        a, b = order[:half], order[half:2 * half]
        ma, mb = m[a][:, None], m[b][:, None]
        centre = (ma * v[a] + mb * v[b]) / (ma + mb)
        speed = np.linalg.norm(v[a] - v[b], axis=1)[:, None]
        relative = speed * random_directions(half)
        v[a] = centre + mb / (ma + mb) * relative
        v[b] = centre - ma / (ma + mb) * relative


def simulate(fastest_recombine, pairs=10000, batches=10, events=200):
    me, mh = 0.2, 0.4          # unequal masses test equipartition
    ve = rng.normal(size=(pairs, 3)) * np.sqrt(T0 / me)
    vh = rng.normal(size=(pairs, 3)) * np.sqrt(T0 / mh)
    lost_energy = []
    for batch in range(batches):
        ke = 0.5 * me * np.sum(ve**2, axis=1)
        kh = 0.5 * mh * np.sum(vh**2, axis=1)
        if fastest_recombine:
            oe, oh = np.argsort(-ke), np.argsort(-kh)
        else:
            oe, oh = rng.permutation(len(ke)), rng.permutation(len(kh))
        pair_energy = ke[oe[:events]] + kh[oh[:events]]
        lost_energy.append(pair_energy.mean())
        v = np.concatenate([ve[oe[events:]], vh[oh[events:]]])
        left = len(ke) - events
        m = np.repeat([me, mh], left)
        third = rng.choice(len(m), events, replace=False)
        energy = 0.5 * m[third] * np.sum(v[third]**2, axis=1) \
            + gap + pair_energy
        v[third] = np.sqrt(2 * energy / m[third])[:, None] \
            * random_directions(events)
        collide(v, m, 40 if batch == batches - 1 else 15)
        ve, vh = v[:left].copy(), v[left:].copy()
    ke = 0.5 * me * np.sum(ve**2, axis=1)
    kh = 0.5 * mh * np.sum(vh**2, axis=1)
    shape = np.mean(ke**2) / np.mean(ke)**2
    return (len(ke) / pairs, 2 * ke.mean() / 3, 2 * kh.mean() / 3,
            shape, np.mean(lost_energy))


sim_random = simulate(False)
sim_fast = simulate(True)
for left, Te, Th, shape, _ in (sim_random, sim_fast):
    # about 8000 carriers per species: statistical error below one percent
    assert abs(Te / T_of_fraction(left) - 1) < 0.03
    assert abs(Th / T_of_fraction(left) - 1) < 0.03
    assert abs(shape - 5 / 3) < 0.08          # Maxwell distribution
    assert abs(Te / T_double_counted(left) - 1) > 0.06
assert sim_fast[4] > 2 * sim_random[4]


# ---- Separate balances of pair density and kinetic energy ----
def evolve(times, reverse=False, cooled=False, light=False, power=0.0):
    def rhs(t, state):
        y, u = state                   # density and energy, both over n0
        T = u / (3 * y)
        back = (intrinsic_density(T) / n0)**2 if reverse else 0.0
        events = rate0 * (T / T0)**power * y * (y**2 - back)
        photons = radiative_B * n0 * y**2 if light else 0.0
        loss = 3 * y * (T - T0) / tau if cooled else 0.0
        return [-events - photons, gap * events - loss - 1.5 * T * photons]
    sol = solve_ivp(rhs, (0, times[-1]), [1.0, 3 * T0], t_eval=times,
                    method="LSODA", rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[0], sol.y[1] / (3 * sol.y[0])


y_one, T_one = evolve(np.array([t_snap, 2e4]))
assert np.allclose(T_one, T_of_time(np.array([t_snap, 2e4])), rtol=1e-6)
assert np.allclose(y_one, 1 / np.sqrt(1 + 2 * rate0
                                      * np.array([t_snap, 2e4])), rtol=1e-6)
y_pow, T_pow = evolve(np.array([t_snap, 5e3]), power=1.0)
assert np.allclose(T_pow, T_of_fraction(y_pow), rtol=1e-6)
assert abs(y_pow[1] - 1 / np.sqrt(1 + 2 * rate0 * 5e3)) > 0.01

double_loss = T0 / (2 * T0 + gap / 3)
t_double = ((1 / (1 - double_loss))**2 - 1) / (2 * rate0)
assert abs(evolve(np.array([t_double]))[1][0] / (2 * T0) - 1) < 1e-6

# ---- End state: balance of Auger events and impact ionization ----
T_end = brentq(lambda T: n0 * (gap + 3 * T0) / (gap + 3 * T)
               - intrinsic_density(T), 0.03, 0.5)
y_end = (gap + 3 * T0) / (gap + 3 * T_end)
y_long, T_long = evolve(np.array([t_snap, 1e7]), reverse=True)
assert abs(T_long[1] / T_end - 1) < 1e-5
assert abs(y_long[1] / y_end - 1) < 1e-5


def minus_entropy(y):
    T = ((gap + 3 * T0) / y - gap) / 3
    return -y * (5 + np.log(band_density(mass_e, T) / (n0 * y))
                 + np.log(band_density(mass_h, T) / (n0 * y)))


best = minimize_scalar(minus_entropy, bounds=(0.5, 0.999), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x / y_end - 1) < 1e-5

# ---- Contact with the lattice ----
rise_formula = rate0 * tau * theta0
times = np.linspace(0, 200, 2001)
T_cool = evolve(times, cooled=True)[1]
rise_peak = T_cool.max() - T0
t_peak = times[np.argmax(T_cool)]
assert abs(rise_peak / rise_formula - 1) < 0.01
one_tau = np.argmin(abs(times - tau))
assert abs((T_cool[one_tau] - T0)
           / (rise_formula * (1 - np.exp(-1))) - 1) < 0.01


# ---- Sizes of neglected effects ----
def fermi_moment(power, eta):
    return quad(lambda x: x**power / (np.exp(x * x - eta) + 1), 0, 12)[0]


k_thermal = np.sqrt(2 * mass_e * T0 / HBAR2_M)
Nc = band_density(mass_e, T0)
Nc_quad = k_thermal**3 / np.pi**2 \
    * quad(lambda x: x * x * np.exp(-x * x), 0, 12)[0]
assert abs(Nc_quad / Nc - 1) < 1e-8
eta = brentq(lambda h: k_thermal**3 / np.pi**2 * fermi_moment(2, h) - n0,
             -12, 5)
degeneracy_ratio = fermi_moment(4, eta) / fermi_moment(2, eta) / 1.5
assert 1 < degeneracy_ratio < 1.1


def nonparabolic_ratio(T):
    """Mean energy over 3T/2 for E*(1 + E/gap) = k^2/(2m)."""
    a = T / gap

    def weight(x):
        return np.sqrt(x * (1 + a * x)) * (1 + 2 * a * x) * np.exp(-x)
    return quad(lambda x: x * weight(x), 0, 60)[0] \
        / quad(weight, 0, 60)[0] / 1.5


def vertical_weight(x):
    """x = k/k_thermal; both carriers of the pair have wave number k."""
    return x * x * np.exp(-x * x * (1 + mass_e / mass_h))


photon_excess = quad(lambda x: x * x * (1 + mass_e / mass_h)
                     * vertical_weight(x), 0, 12)[0] \
    / quad(vertical_weight, 0, 12)[0]
assert abs(photon_excess - 1.5) < 1e-8
y_light, T_light = evolve(np.array([t_snap]), light=True)
kappa = np.sqrt(4 * np.pi * COULOMB * 2 * n0 / (epsilon * T0))
gap_shift = COULOMB * kappa / epsilon
early_loss = phonon_energy * sharing_time / emission_time
lattice_rise = gap * n0 / (3 * atom_density)

# ---- Output ----
print("INPUT (round, rough typical values)")
print(f"gap                              {gap:.2f} eV")
print(f"electron, hole mass              {mass_e:.2f}, {mass_h:.2f} m_e")
print(f"initial pair density             {n0:.2e} A^-3")
print(f"  the same                       {n0 * 1e24:.2e} cm^-3")
print(f"Auger coefficient                {auger_C:.2e} A^6/ps")
print(f"  the same                       {auger_C * 1e-36:.2e} cm^6/s")
print(f"initial and lattice temperature  {T0:.5f} eV = {T0 / KB:.0f} K")
print(f"energy relaxation time           {tau:.1f} ps")
print("ISOLATED PLASMA")
print(f"T0 + gap/3                       {theta0:.5f} eV")
print(f"initial rate C n0^2              {rate0:.3e} 1/ps")
print(f"initial heating rate             {rate0 * theta0:.3e} eV/ps")
print(f"pair loss that doubles T         {100 * double_loss:.2f} %")
print(f"time to double T                 {t_double:.0f} ps")
print(f"snapshot time                    {t_snap:.0f} ps")
print(f"pairs left at snapshot           {y_one[0]:.5f} of n0")
print(f"T at snapshot                    {T_one[0]:.5f} eV"
      f" = {T_one[0] / KB:.0f} K")
print(f"T there with impact ionization   {T_long[0]:.5f} eV")
print(f"final T                          {T_end:.4f} eV"
      f" = {T_end / KB:.0f} K")
print(f"final pairs left                 {y_end:.4f} of n0")
print(f"pairs left, entropy maximum      {best.x:.4f} of n0")
print("PARTICLE SIMULATION (masses 0.2 and 0.4 m_e)")
print(f"pairs left                       {sim_random[0]:.3f} of start")
print(f"T from derived law               "
      f"{T_of_fraction(sim_random[0]):.4f} eV")
print(f"T from double-counted law        "
      f"{T_double_counted(sim_random[0]):.4f} eV")
for name, sim in (("random ", sim_random), ("fastest", sim_fast)):
    print(f"{name}: electron T, hole T      {sim[1]:.4f}, {sim[2]:.4f} eV")
    print(f"{name}: mean pair energy lost   {sim[4]:.4f} eV")
    print(f"{name}: <E^2>/<E>^2 (5/3)       {sim[3]:.3f}")
print("WITH LATTICE COOLING")
print(f"C n0^2 tau                       {rate0 * tau:.2e}")
print(f"rise from formula                {rise_formula:.4e} eV"
      f" = {rise_formula / KB:.2f} K")
print(f"peak rise from integration       {rise_peak:.4e} eV"
      f" = {rise_peak / KB:.2f} K")
print(f"time of peak                     {t_peak:.0f} ps")
print("NEGLECTED EFFECTS")
print(f"n0/Nc at start                   {n0 / Nc:.3f}")
print(f"degenerate/classical energy      {degeneracy_ratio:.4f}")
print(f"nonparabolic energy, snapshot    x {nonparabolic_ratio(T_one[0]):.3f}")
print(f"nonparabolic energy, final T     x {nonparabolic_ratio(T_end):.3f}")
print(f"radiative coefficient            {radiative_B:.0f} A^3/ps")
print(f"radiative/Auger event rate       {radiative_B * n0 / rate0:.2f}")
print(f"snapshot T with light emission   {T_light[0]:.5f} eV")
print(f"pairs left with light emission   {y_light[0]:.5f} of n0")
print(f"relative permittivity            {epsilon:.0f}")
print(f"screening length                 {1 / kappa:.1f} A")
print(f"Coulomb gap shrinkage, rough     {gap_shift:.4f} eV")
print(f"phonon energy                    {phonon_energy:.3f} eV")
print(f"emission, sharing time           {emission_time:.1f},"
      f" {sharing_time:.1f} ps")
print(f"early phonon loss per event      {early_loss:.3f} eV"
      f" = {100 * early_loss / gap:.1f} % of gap")
print(f"atom density                     {atom_density:.3f} A^-3")
print(f"lattice rise, all pairs gone     {lattice_rise:.2e} eV"
      f" = {lattice_rise / KB:.2f} K")
print("done: every assertion held")
```

Output:

```
INPUT (round, rough typical values)
gap                              1.60 eV
electron, hole mass              0.20, 0.20 m_e
initial pair density             5.00e-07 A^-3
  the same                       5.00e+17 cm^-3
Auger coefficient                1.00e+08 A^6/ps
  the same                       1.00e-28 cm^6/s
initial and lattice temperature  0.02585 eV = 300 K
energy relaxation time           10.0 ps
ISOLATED PLASMA
T0 + gap/3                       0.55919 eV
initial rate C n0^2              2.500e-05 1/ps
initial heating rate             1.398e-05 eV/ps
pair loss that doubles T         4.42 %
time to double T                 1892 ps
snapshot time                    1000 ps
pairs left at snapshot           0.97590 of n0
T at snapshot                    0.03966 eV = 460 K
T there with impact ionization   0.03966 eV
final T                          0.1740 eV = 2020 K
final pairs left                 0.7905 of n0
pairs left, entropy maximum      0.7905 of n0
PARTICLE SIMULATION (masses 0.2 and 0.4 m_e)
pairs left                       0.800 of start
T from derived law               0.1656 eV
T from double-counted law        0.1904 eV
random : electron T, hole T      0.1663, 0.1646 eV
random : mean pair energy lost   0.2568 eV
random : <E^2>/<E>^2 (5/3)       1.673
fastest: electron T, hole T      0.1651, 0.1659 eV
fastest: mean pair energy lost   0.9915 eV
fastest: <E^2>/<E>^2 (5/3)       1.656
WITH LATTICE COOLING
C n0^2 tau                       2.50e-04
rise from formula                1.3980e-04 eV = 1.62 K
peak rise from integration       1.3930e-04 eV = 1.62 K
time of peak                     76 ps
NEGLECTED EFFECTS
n0/Nc at start                   0.223
degenerate/classical energy      1.0392
nonparabolic energy, snapshot    x 1.059
nonparabolic energy, final T     x 1.221
radiative coefficient            100 A^3/ps
radiative/Auger event rate       2.00
snapshot T with light emission   0.03982 eV
pairs left with light emission   0.93100 of n0
relative permittivity            20
screening length                 53.5 A
Coulomb gap shrinkage, rough     0.0135 eV
phonon energy                    0.015 eV
emission, sharing time           0.1, 0.5 ps
early phonon loss per event      0.075 eV = 4.7 % of gap
atom density                     0.020 A^-3
lattice rise, all pairs gone     1.33e-05 eV = 0.15 K
done: every assertion held
```
